# Ag/Ni multilayer: may the interface stress found on the substrate be reused for the free film?

## Question

I am working through an exercise on an Ag/Ni (111) multilayer made of 2 nm Ag and 2 nm Ni layers, so the period is $\lambda$ = 4.0 nm. Tension counts as positive. The readings given for the film on its substrate are:

- from curvature, a film force per bilayer $F$ = −2.4 N/m (force per unit length of a cut normal to the layers);
- from diffraction, a thickness-averaged layer stress $\langle\sigma\rangle_s$ = 0.4 GPa.

Each period holds two interfaces, so $F=\langle\sigma\rangle_s\lambda+2f$, and I get $f$ = −2.00 N/m. For the film taken off its substrate the total force is zero. I then write $\langle\sigma\rangle=-2f/\lambda$ and an in-plane strain $\varepsilon=-2f/(M\lambda)$, with $M$ the thickness-weighted biaxial modulus.

I have used the same $f$ both times, but the film changes its strain when it is released. Where exactly do I assume that $f$ is constant, and how wrong is the predicted strain if it isn't?

## Answer

The subtraction on the substrate does not need a constant $f$. The assumption enters when you carry that $f$ over to the free film. If $f$ has a strain derivative $S$, the first correction to your free strain is

$$\delta\varepsilon=\frac{2SF}{(M\lambda)^2}.$$

For an assumed $S$ = 10 N/m, this changes your predicted strain by −1.06%.

### Premises

- The in-plane strain $\varepsilon$ is equibiaxial and the same in both metals, each measured from its own unstressed bulk spacing.
- The layers are linearly elastic, $\sigma_i=M_i\varepsilon$, and release is elastic, without slip at the interfaces. The released film is flat.
- Both interfaces in a period have the same $f$ and $S$. The two outer faces of the film are left out of the balance.
- Lengths, areas and thicknesses are those of the unstrained state. With $\Gamma$ the interface energy per unit unstrained area, $f=\tfrac12\,d\Gamma/d\varepsilon$.

### Where the assumption enters

Cut the film normal to its layers. At any strain, the force per bilayer and per unit length of cut is

$$F(\varepsilon)=M\lambda\,\varepsilon+2f(\varepsilon).$$

On the substrate the strain is $\varepsilon_s=\langle\sigma\rangle_s/M$. Curvature minus diffraction therefore gives

$$f_s\equiv f(\varepsilon_s)=\tfrac12\left(F-\langle\sigma\rangle_s\lambda\right),$$

where $F$ without an argument is the force on the substrate. This is the interface stress at the strain of the attached film.

In the free film, $F(\varepsilon)=0$, so $\langle\sigma\rangle=-2f(\varepsilon)/\lambda$. This also holds for a variable $f$, but it needs the value at the free strain. Your calculation replaces $f(\varepsilon)$ by $f(\varepsilon_s)$ and gives

$$\varepsilon_p=-\frac{2f_s}{M\lambda}=\varepsilon_s-\frac{F}{M\lambda}.$$

The second form shows what has been done: the force $F$ is released against the stiffness of the layers alone.

### Dropping it

Let the interface stress be linear in strain:

$$f(\varepsilon)=f_s+S(\varepsilon-\varepsilon_s).$$

Zero total force then reads

$$M\lambda\,\varepsilon+2f_s+2S(\varepsilon-\varepsilon_s)=0.$$

Insert $2f_s=F-M\lambda\,\varepsilon_s$ and collect terms:

$$(M\lambda+2S)(\varepsilon-\varepsilon_s)=-F
\quad\Rightarrow\quad
\varepsilon=\varepsilon_s-\frac{F}{M\lambda+2S}.$$

The interfaces add $2S$ to the stiffness of each bilayer. The balance is a minimum of the energy if $M\lambda+2S>0$. With $\eta=2S/(M\lambda)$, the difference from your result is

$$\varepsilon-\varepsilon_p=\frac{F}{M\lambda}\,\frac{\eta}{1+\eta}
\approx\frac{2SF}{(M\lambda)^2},$$

where the last step keeps the first order in $S$. Relative to your strain, the first correction is

$$\frac{\delta\varepsilon}{\varepsilon_p}=-\frac{SF}{f_s\,M\lambda}.$$

The correction is proportional to the curvature force. If $F=0$ on the substrate, release changes no strain and your $f$ is already the right one.

### The modulus for (111) layers

For a cubic crystal under equibiaxial strain in (111), the strain tensor in the cube axes has diagonal entries $\varepsilon+d$ and off-diagonal entries $d$. The stress entries are $(C_{11}+2C_{12})(\varepsilon+d)$ on the diagonal and $2C_{44}d$ off it. The stress along the normal is the diagonal entry plus twice the off-diagonal one, and it must vanish:

$$(C_{11}+2C_{12})(\varepsilon+d)+4C_{44}d=0.$$

The in-plane stress is the diagonal entry minus the off-diagonal one, which is now $-6C_{44}d$. Hence

$$M_{111}=\frac{6C_{44}(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}}.$$

The room-temperature constants listed by Blaschke give:

| Metal | $C_{11}$ (GPa) | $C_{12}$ (GPa) | $C_{44}$ (GPa) | $M_{111}$ (GPa) |
|---|---|---|---|---|
| Ag | 123.99 | 93.67 | 46.12 | 174 |
| Ni | 248.1 | 154.9 | 124.2 | 394 |

The thickness-weighted mean is $M$ = 284 GPa, so $M\lambda$ = 1136 N/m. This is the stiffness with which $2S$ has to be compared.

### How large it is here

Your readings give $\varepsilon_s$ = 0.141% on the substrate and $\varepsilon_p$ = 0.3521% for the free film with constant $f$. No value of $S$ is among the data, so the table uses assumed ones of both signs. Its results belong to this model film.

| Assumed $S$ (N/m) | $\varepsilon$ to first order (%) | $\varepsilon$ from the full formula (%) | $\delta\varepsilon/\varepsilon_p$ (%) |
|---|---|---|---|
| −10 | 0.3559 | 0.3559 | 1.06 |
| 10 | 0.3484 | 0.3485 | −1.06 |
| 30 | 0.3410 | 0.3415 | −3.17 |

Since $F$ is negative, the film expands on release. A positive $S$ resists that expansion, and a negative $S$ assists it.

For $S$ = 10 N/m, the interface stress moves from −2.000 N/m on the substrate to −1.979 N/m in the free film. The mean layer stress after release is then 0.9896 GPa instead of 1.000 GPa.

You can also ask what $S$ would matter to you. To first order, the strain is off by 5% when $|S|$ = 47.3 N/m. At fixed $F/f_s$ and $M$, this threshold is proportional to $\lambda$, so halving the period halves it.

### Can the release measure $S$?

In principle, yes. Read both strains by diffraction and solve the release formula for $S$:

$$S=\frac12\left(\frac{F}{\varepsilon_s-\varepsilon}-M\lambda\right).$$

An error $\delta M$ in the modulus shifts the result by $-\lambda\,\delta M/2$. Here, a modulus taken 1% too high lowers the inferred $S$ by 5.68 N/m. To find $S$ this way, you therefore need $M$ to a tolerance well below $2|S|/(M\lambda)$, which is 1.76% for $S$ = 10 N/m.